\section*{Rashba anisotropy of exchange-split two-dimensional electrons under gate control}

\section*{The problem}

Electrons of effective mass $m$ move in a plane with normal $\hat z$. A neighbouring ferromagnet gives them an exchange field along the unit vector $\mathbf n$, at angle $\theta$ to $\hat z$. A gate field $E$ tunes the Rashba coefficient $\alpha$. The Hamiltonian is
\begin{equation}
H=\frac{\hbar^2k^2}{2m}+\alpha(k_y\sigma_x-k_x\sigma_y)-\Delta\,\mathbf n\cdot\boldsymbol\sigma ,\qquad \Delta>0 .
\end{equation}
The spin splitting at $\alpha=0$ is $2\Delta$. We take $\Delta$ as rigid, meaning independent of $\theta$ and $\alpha$, and assume $|\alpha| k\ll\Delta$ for the occupied states, except in part (d). Energies are measured from the band bottom without exchange. The charge $e$ enters only through the gate, since $\alpha$ is an energy times a length. Densities of particles and energy are per unit area.

\section*{(a) Bands}

\textbf{Question.} Find the two bands to second order in $\alpha$.

\textbf{Solution.} Define $\mathbf w=\alpha(k_y,-k_x,0)$. Then $H=\hbar^2k^2/2m-(\Delta\mathbf n-\mathbf w)\cdot\boldsymbol\sigma$. Since $\mathbf b\cdot\boldsymbol\sigma$ has eigenvalues $\pm|\mathbf b|$,
\begin{equation}
E_s=\frac{\hbar^2k^2}{2m}-s\,|\Delta\mathbf n-\mathbf w|,\qquad s=\pm1 ,
\end{equation}
with $s=+1$ the lower band. We expand the length using $\sqrt{1+u}=1+u/2-u^2/8+\dots$:
\begin{align}
|\Delta\mathbf n-\mathbf w|&=\Delta\sqrt{1-\frac{2\,\mathbf n\cdot\mathbf w}{\Delta}+\frac{w^2}{\Delta^2}}\nonumber\\
&=\Delta-\mathbf n\cdot\mathbf w+\frac{w^2-(\mathbf n\cdot\mathbf w)^2}{2\Delta}+O(\alpha^3).
\end{align}
Therefore
\begin{equation}
E_s=\frac{\hbar^2k^2}{2m}-s\Delta+s\,\mathbf n\cdot\mathbf w-s\,\frac{w^2-(\mathbf n\cdot\mathbf w)^2}{2\Delta}+O(\alpha^3).
\label{bands}
\end{equation}
The linear term comes from the part of the Rashba field along the exchange field. The quadratic term comes from the transverse part, which mixes the two spin states.

\section*{(b) Free energy to order $\alpha^2$}

\textbf{Question.} Find how the free energy at fixed electron density $n_e$ depends on $\theta$.

\textbf{Solution.} The grand potential is $\Omega=\sum_s\int\frac{d^2k}{(2\pi)^2}\,g(E_s)$ with $g(E)=-k_BT\ln[1+e^{(\mu-E)/k_BT}]$. Its derivatives are $g'=f$, the Fermi function, and $g''=f'$. Let $f_s$ be the occupation at $\alpha=0$. The first-order term $\sum_s s\int f_s\,\mathbf n\cdot\mathbf w$ vanishes because $\mathbf w$ is odd in $\mathbf k$. At second order,
\begin{equation}
\delta\Omega=\sum_s\int\!\frac{d^2k}{(2\pi)^2}\left[-s f_s\frac{w^2-(\mathbf n\cdot\mathbf w)^2}{2\Delta}+\frac12 f_s'(\mathbf n\cdot\mathbf w)^2\right].
\end{equation}

Choose $\mathbf n=(\sin\theta,0,\cos\theta)$. Then $\mathbf n\cdot\mathbf w=\alpha k_y\sin\theta$, and the averages over the direction of $\mathbf k$ are
\begin{equation}
\langle w^2\rangle=\alpha^2k^2,\qquad \langle(\mathbf n\cdot\mathbf w)^2\rangle=\tfrac12\alpha^2k^2\sin^2\theta .
\end{equation}

For the second term of $\delta\Omega$ we use $\mathbf k\cdot\nabla_{\mathbf k}f_s=f_s'\,\hbar^2k^2/m$ and integrate by parts in two dimensions:
\begin{equation}
\int\!\frac{d^2k}{(2\pi)^2}f_s'k^2=\frac{m}{\hbar^2}\int\!\frac{d^2k}{(2\pi)^2}\,\mathbf k\cdot\nabla_{\mathbf k}f_s=-\frac{2m}{\hbar^2}n_s ,
\end{equation}
where $n_s$ is the density in band $s$. With $E_\alpha=m\alpha^2/2\hbar^2$ and $n_e=n_++n_-$, the term becomes
\begin{equation}
\frac12\cdot\frac{\alpha^2\sin^2\theta}{2}\left(-\frac{2m}{\hbar^2}\right)n_e=-E_\alpha n_e\sin^2\theta .
\end{equation}
This is the energy of displaced Fermi disks. Completing the square shows it directly:
\begin{equation}
\frac{\hbar^2k^2}{2m}+s\alpha k_y\sin\theta=\frac{\hbar^2}{2m}\left|\mathbf k+s\frac{m\alpha\sin\theta}{\hbar^2}\hat y\right|^2-E_\alpha\sin^2\theta .
\end{equation}

For the first term, let $T_s$ be the kinetic energy density of band $s$ at $\alpha=0$, so that $\int\frac{d^2k}{(2\pi)^2}f_sk^2=2mT_s/\hbar^2$. The spin-mixing energy is
\begin{align}
-\frac{\alpha^2}{2\Delta}\left(1-\tfrac12\sin^2\theta\right)\frac{2m}{\hbar^2}(T_+-T_-)
=-\frac{2E_\alpha}{\Delta}(T_+-T_-)\left(1-\tfrac12\sin^2\theta\right).
\end{align}
Mixing favours the normal, where the whole Rashba field is transverse. The disk shift favours the plane. The sum is $\delta\Omega=\text{const}+K\sin^2\theta$ with
\begin{equation}
K=E_\alpha\left[\frac{T_+-T_-}{\Delta}-n_e\right].
\label{K}
\end{equation}
A positive $K$ would mean a perpendicular easy axis.

It remains to pass to fixed density. Put $\lambda=\alpha^2$ and $F=\Omega+\mu n_e$. Then
\begin{equation}
\left.\frac{\partial F}{\partial\lambda}\right|_{n_e}=\left.\frac{\partial\Omega}{\partial\lambda}\right|_\mu+\left(\frac{\partial\Omega}{\partial\mu}+n_e\right)\frac{\partial\mu}{\partial\lambda}=\left.\frac{\partial\Omega}{\partial\lambda}\right|_\mu ,
\end{equation}
because $\partial\Omega/\partial\mu=-n_e$. Hence $F(\theta)=F(0)+K\sin^2\theta$ with the same $K$.

\section*{(c) Sign and limits}

\textbf{Question.} Which direction does $K$ favour? Evaluate it at zero temperature and for a hot, dilute gas.

\textbf{Solution.} Each spin band has the constant density of states $D=m/2\pi\hbar^2$. Its electron density is $N(\mu+s\Delta)$, where
\begin{equation}
N(y)=Dk_BT\ln(1+e^{y/k_BT}).
\end{equation}
With $\varepsilon=\hbar^2k^2/2m$, the kinetic energy density is $T_s=D\int_0^\infty\varepsilon f_s\,d\varepsilon$. Differentiating and integrating by parts gives
\begin{equation}
\frac{\partial T_s}{\partial\mu}=D\int_0^\infty\varepsilon\left(-\frac{\partial f_s}{\partial\varepsilon}\right)d\varepsilon=D\int_0^\infty f_s\,d\varepsilon=n_s .
\end{equation}
Since $T_s$ depends on $\mu$ and $s\Delta$ only through their sum, $T_+-T_-=\int_{-\Delta}^{\Delta}N(\mu+x)\,dx$. Two integrations by parts give
\begin{equation}
\int_{-\Delta}^{\Delta}(\Delta^2-x^2)N''(\mu+x)\,dx=2\Delta\,[N(\mu+\Delta)+N(\mu-\Delta)]-2\int_{-\Delta}^{\Delta}N(\mu+x)\,dx .
\end{equation}
The square bracket is $n_e$. Dividing by $-2\Delta$ and inserting the result in (\ref{K}),
\begin{equation}
K=-\frac{E_\alpha}{2\Delta}\int_{-\Delta}^{\Delta}(\Delta^2-x^2)\,N''(\mu+x)\,dx,\qquad N''(y)=\frac{D}{4k_BT\cosh^2(y/2k_BT)} .
\label{Kint}
\end{equation}
The integrand is nonnegative, so $K\le0$. At this order the model never favours the normal. At any nonzero temperature $N''>0$, so $K<0$ and the plane is favoured; at zero temperature $K$ can vanish, as shown next.

\emph{Zero temperature.} Here $N''(y)\to D\,\delta(y)$. For $|\mu|<\Delta$ only the lower band is filled, and $K=-E_\alpha D(\Delta^2-\mu^2)/2\Delta$. Substituting $n_e=D(\mu+\Delta)$ and defining $n_c=2D\Delta$,
\begin{equation}
K=-E_\alpha n_e\left(1-\frac{n_e}{n_c}\right),\qquad n_e<n_c .
\label{K0}
\end{equation}
The largest magnitude, $E_\alpha n_c/4$, occurs at $n_e=n_c/2$. For $\mu>\Delta$ the delta function lies outside the integration range and $K=0$. One can check this in (\ref{K}): $T_+-T_-=\frac D2[(\mu+\Delta)^2-(\mu-\Delta)^2]=2D\mu\Delta=n_e\Delta$, so the two contributions cancel.

\emph{Hot, dilute gas.} If $k_BT\gg\Delta$ and the gas is nondegenerate, $N''\simeq N/(k_BT)^2$ is nearly constant over the range, and $n_e\simeq2N(\mu)$. Since $\int_{-\Delta}^{\Delta}(\Delta^2-x^2)dx=4\Delta^3/3$,
\begin{equation}
K\simeq-\frac{E_\alpha n_e}{3}\left(\frac{\Delta}{k_BT}\right)^2 .
\end{equation}

As a test, $K$ was computed by integrating the unexpanded bands at $\Delta=50$ meV, $m=0.4\,m_0$ and $\alpha=0.5$ meV\,nm, for $(\mu,k_BT)=(0,3)$, $(-20,5)$, $(80,10)$ and $(20,30)$ meV. The largest deviation from (\ref{Kint}), relative to (\ref{Kint}), was $4.5\times10^{-5}$.

\section*{(d) Two filled bands at larger $\alpha$}

\textbf{Question.} At $T=0$ and $\mu>\Delta$, does an anisotropy appear at higher order in $\alpha$?

\textbf{Solution.} We keep the full square root. Let $a=\hbar^2/2m$ and let $\varphi$ be the angle of $\mathbf k$ to the $x$ axis. The Fermi contours obey $(ak^2-\mu)^2=|\Delta\mathbf n-\mathbf w|^2$, that is $P_\varphi(k)=0$ with
\begin{equation}
P_\varphi(k)=a^2k^4-(2a\mu+\alpha^2)k^2+2\Delta\alpha k\sin\theta\sin\varphi+\mu^2-\Delta^2 .
\end{equation}
The coefficients change sign twice, whatever the sign of the linear one, so there are two positive roots or none. At $k^2=\mu/a$ we have $P_\varphi=-|\Delta\mathbf n-\mathbf w|^2\le0$, so there are two, $k_1\le k_2$. Because $P_\varphi=(E_+-\mu)(E_--\mu)$, both bands are filled for $k<k_1$, one for $k_1<k<k_2$, and none beyond. Thus
\begin{equation}
n_e=\frac1{8\pi^2}\int_0^{2\pi}(k_1^2+k_2^2)\,d\varphi .
\end{equation}
Since $P_\varphi(-k)=P_{\varphi+\pi}(k)$, the negative roots at $\varphi$ are minus the positive roots at $\varphi+\pi$. The four roots sum to zero, so their squares sum to $2(2a\mu+\alpha^2)/a^2$. Each pair of opposite directions contributes this amount, and
\begin{equation}
n_e=\frac{1}{8\pi^2}\cdot\pi\cdot\frac{2(2a\mu+\alpha^2)}{a^2}=2D(\mu+2E_\alpha),
\end{equation}
using $D=1/4\pi a$ and $E_\alpha=\alpha^2/4a$. This is independent of $\theta$. Integrating $\partial\Omega/\partial\mu=-n_e$,
\begin{equation}
\Omega=-D\mu^2-4DE_\alpha\mu+C(\theta),\qquad\mu>\Delta .
\end{equation}

To find $C$, let $Z(\beta)$ be the trace of $e^{-\beta H}$ per area. At $T=0$, $\Omega(\mu)$ is minus the integral of $(\mu-E)$ over all states with $E<\mu$, so $\int e^{-\beta\mu}\Omega(\mu)\,d\mu=-Z(\beta)/\beta^2$. The constant $C$ contributes $C/\beta$ to the left side at small $\beta$. The bounded interval where $\Omega$ is not the quadratic above contributes no negative powers of $\beta$. Hence $C$ is minus the coefficient of $\beta$ in
\begin{equation}
Z=\int\!\frac{d^2k}{(2\pi)^2}\,e^{-\beta ak^2}\,2\cosh\!\left(\beta|\Delta\mathbf n-\mathbf w|\right).
\end{equation}
The hyperbolic cosine gives terms $\beta^{2j}|\Delta\mathbf n-\mathbf w|^{2j}$. The angle $\theta$ enters through even powers of $\mathbf n\cdot\mathbf w$, so first at $j=2$, as $\beta^4\Delta^2\alpha^2k^2\sin^2\theta$. The Gaussian integral supplies $1/\beta$, and $k^2$ another $1/\beta$, so this term is of order $\beta^2$. At larger $j$ the lowest $\theta$-dependent order is $\beta^j$. Therefore $C$ does not depend on $\theta$.

So the anisotropy vanishes to all orders in $\alpha$ in this model at $T=0$ and $\mu>\Delta$. It also vanishes at fixed density, because $n_e(\mu)$ is the same for all $\theta$. The result rests on a parabolic band, a Rashba term linear in $k$ and a rigid $\Delta$. At finite temperature, smearing across the upper band edge leaves a remainder. For $\alpha=30$ meV\,nm, $\mu=150$ meV and $k_BT=4$ meV, the computed anisotropy was at most $1.2\times10^{-13}$ of $E_\alpha n_e$ at the three tilt angles tested.

\section*{(e) Gate dependence and unequal masses}

\textbf{Question.} Let $\alpha=\alpha_0+\beta_EE$ at fixed $n_e$. How does $K$ respond to the gate? What changes if the masses along $x$ and $y$ differ?

\textbf{Solution.} Since $K\propto\alpha^2$,
\begin{equation}
K(E)=K(0)\left(1+\frac{\beta_EE}{\alpha_0}\right)^2,\qquad K(E)-K(-E)=4K(0)\frac{\beta_EE}{\alpha_0}.
\end{equation}
Reversing the field changes $K$ only if the structure has a built-in $\alpha_0$. The same holds for a ferroelectric whose reversal changes $\alpha$ from $\alpha_0+\alpha_P$ to $\alpha_0-\alpha_P$ at fixed density.

Let the masses be $m_x$ and $m_y$, and keep the Rashba term as it is, with one coefficient $\alpha$. In a real anisotropic crystal the coefficients of $k_y\sigma_x$ and $k_x\sigma_y$ generally differ as well, which would change the ratio found below. Each direction carries half the kinetic energy, so $\int\frac{d^2k}{(2\pi)^2}f_sk_i^2=m_iT_s/\hbar^2$. With $\mathbf n$ along $x$, $\mathbf n\cdot\mathbf w=\alpha k_y$. The disk shift gives $-m_y\alpha^2n_e/2\hbar^2$, and the mixing term loses its $k_y^2$ part relative to $\mathbf n\parallel\hat z$. Hence
\begin{equation}
F_x-F_z=\frac{m_y\alpha^2}{2\hbar^2}\left[\frac{T_+-T_-}{\Delta}-n_e\right],
\end{equation}
and $F_y-F_z$ has $m_x$ in place of $m_y$. It follows that $(F_x-F_y)/(F_y-F_z)=(m_y-m_x)/m_x$. For masses $0.40$ and $0.48\,m_0$ this is $0.20$, and integration of the unexpanded bands gives $0.200$.

\section*{(f) Numbers for an oxide interface}

\textbf{Question.} Evaluate $K$ for a dilute electron gas between EuO and KTaO$_3$, and judge its practical weight.

\textbf{Solution.} We assume rough values: $m=0.4\,m_0$, $2\Delta=100$ meV, $n_e=3\times10^{12}$ cm$^{-2}$, $T=10$ K, $\alpha_0=10$ meV\,nm and $\beta_E=10$ meV\,nm per MV/cm. Here $E$ is the field in the gate dielectrics, of relative permittivity $20$, not the field inside KTaO$_3$. Two gates change it by up to $\pm0.5$ MV/cm, equally and in the same direction in both dielectrics, which holds $n_e$ fixed.

The density of states is $D=8.355\times10^{13}$ eV$^{-1}$cm$^{-2}$, so $n_c=2D\Delta=8.355\times10^{12}$ cm$^{-2}$ and $n_e/n_c=0.359$. Only the lower band is filled, apart from thermal tails. With $E_\alpha=0.2625$ meV, $n_e=0.03$ nm$^{-2}$ and $1$ meV/nm$^2=160.2$ $\mu$J/m$^2$, the disk shift gives
\begin{equation}
-0.2625\times0.03\times160.2=-1.26\ \mu\text{J/m}^2 .
\end{equation}
Spin mixing returns the fraction $0.359$, or $+0.45$ $\mu$J/m$^2$. The sum is $K=-0.81$ $\mu$J/m$^2$, or $-8.1\times10^{-4}$ erg/cm$^2$.

At $-0.5$ and $+0.5$ MV/cm, $\alpha$ is $5$ and $15$ meV\,nm, and the unexpanded bands give $K=-0.20$ and $-1.81$ $\mu$J/m$^2$. Their ratio is $8.98$, against $9$ from the quadratic law. At the upper field $\alpha k_F/\Delta=0.18$, and the second-order value at 10 K differs from the unexpanded one by $0.3\%$ of the latter.

The parameters flatter the effect. The splitting $2\Delta=100$ meV is assumed; a weaker proximity exchange lowers $n_c$ in proportion and makes $|\alpha|k\ll\Delta$ harder to meet. Electron gases at KTaO$_3$ surfaces can hold roughly $10^{13}$ to $10^{14}$ cm$^{-2}$, above $n_c$ here, where the model gives practically no anisotropy. Real interfaces also have several nonparabolic $d$-orbital bands, outside the cancellation proved in (d) and outside the sign rule of (c); there the residual anisotropy can favour the normal. A single gate would break the fixed-density condition: at $0.5$ MV/cm and relative permittivity $20$ it moves $5.5\times10^{12}$ cm$^{-2}$, enough to empty the gas or to raise its density to about $n_c$, and in either case $K$ nearly vanishes. For a mobility of $1000$ cm$^2$/Vs the level broadening $\hbar/\tau$ is $2.9$ meV, about half of $\alpha_0k_F=6.1$ meV. In (\ref{Kint}) smearing acts through $N''$, so the scale it competes with is the distance of $\mu$ from the two band edges, here $36$ and $64$ meV. With a background permittivity of $5$, of the order of the optical value, the interaction parameter is $r_s=4.9$. The static permittivity of bulk KTaO$_3$ at low temperature is some thousands, and $r_s$ falls in inverse proportion to the permittivity, so the strength of interactions depends on how much lattice screening survives at the interface. The shifts of $K$ from disorder and interactions are not calculated here.

The shape anisotropy of $1$ nm of EuO, taken with $7\mu_B$ per Eu in the continuum formula $\mu_0M^2/2$ (a few percent too high for a film of four atomic layers), is about $2300$ $\mu$J/m$^2$, some $2800$ times $|K|$ at zero gate field. It also favours the plane. For these parameters the gate, acting through $\alpha$ alone, adjusts a small in-plane contribution and cannot turn the magnetization out of the plane. The remaining estimates are in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
mass = 0.4 m0; spin splitting 2*gap = 100 meV
density = 3.00e+12 cm^-2; temperature = 10 K
kT = 0.862 meV
alpha0 = 10 meV nm; slope = 10 meV nm per MV/cm
density of states per spin D = 8.355e+13 eV^-1 cm^-2
critical density nc = 8.355e+12 cm^-2
n/nc = 0.3591
Fermi wavenumber = 0.6140 nm^-1
Fermi energy above lower band bottom = 35.91 meV
chemical potential mu = -14.09 meV
Rashba energy Ea at alpha0 = 0.2625 meV
disk-shift part of K at alpha0 = -1.2616 uJ/m^2
spin-mixing part at T=0 = +0.4530 uJ/m^2
gate MV/cm | alpha meV nm | alpha kF/gap | K in uJ/m^2: T=0, 10 K, all orders
-0.5 | 5 | 0.0614 | -0.2021, -0.2019, -0.2019
+0.0 | 10 | 0.1228 | -0.8086, -0.8077, -0.8067
+0.5 | 15 | 0.1842 | -1.8193, -1.8173, -1.8123
K at zero gate field = -8.067e-04 erg/cm^2
change of K from -0.5 to +0.5 MV/cm = -1.6105 uJ/m^2
ratio K(+0.5)/K(-0.5) = 8.978
density sweep at alpha0, 10 K: n in cm^-2, K in uJ/m^2 (2nd order)
  1.0e+12: -0.3693
  3.0e+12: -0.8077
  4.2e+12: -0.8774
  7.0e+12: -0.4764
  1.2e+13: -0.0000
test: largest relative error of K formula = 4.5e-05
test: two-band case, alpha = 30 meV nm, mu = 150 meV, kT = 4 meV
  largest |anisotropy|/(Ea n) = 1.2e-13
masses 0.4, 0.48 m0: in-plane/out-of-plane anisotropy = 0.200
broadening hbar/tau at 1000 cm2/Vs = 2.89 meV
interaction parameter r_s (permittivity 5) = 4.92
subband spacing, 2 nm well = 705 meV
unscreened drop across well at 0.5 MV/cm = 100 meV
gate tunnelling exponent (2 eV, 0.3 m0, 0.5 MV/cm) = 212
single-gate density change (permittivity 20, 0.5 MV/cm) = 5.53e+12 cm^-2
EuO magnetization (7 muB per Eu, a = 0.514 nm) = 1912 emu/cm^3
shape anisotropy of 1 nm EuO = 2297 uJ/m^2
shape anisotropy / |K at zero gate| = 2848
\end{verbatim}
